\section*{Spurious roots of a two-band k·p model in the gap}

\section{Counting the states in the gap}

\textbf{Q.} I want the tail of a metal state inside a semiconductor. I write a two-band $k\cdot p$ Hamiltonian, fix an energy $E$ in the gap and solve the secular equation for $k$. It is quadratic in $k^2$, so I get two values of $k^2$. Each solves the equation, so each is a state of the crystal, and I should keep both in the matching at the interface. Why would I discard one?

\textbf{A.} Solving the truncated equation is not the same as solving the crystal. Let us take a crystal whose states can be counted without any truncation: one electron without spin, in one dimension, in the potential $2V\cos Gz$ with $G=2\pi/d$. With $t=\hbar^2/2m$,
\begin{equation}
-t\,\psi''+2V\cos(Gz)\,\psi=E\psi .
\end{equation}
This equation is of second order, so $(\psi,\psi')$ at $z=0$ fixes the solution. A $2\times2$ matrix $M$ carries this pair across one period. The Wronskian of two solutions is constant, hence $\det M=1$, and the eigenvalues of $M$ are $\lambda$ and $1/\lambda$.

The gap of interest lies at the zone boundary, so I measure $k$ from there. Then $\lambda=e^{i(k+\pi/d)d}=-e^{ikd}$, and the trace gives
\begin{equation}
-2\cos kd=\operatorname{Tr}M .
\label{bloch}
\end{equation}
In this gap $\operatorname{Tr}M<-2$, so $\cos kd$ is real and greater than 1. Put $kd=a+ib$. Since $\cos(a+ib)=\cos a\cosh b-i\sin a\sinh b$, we need $\sin a=0$ and $\cos a=1$. Therefore
\begin{equation}
k=\pm i\kappa+nG,\qquad \cosh\kappa d=-\tfrac12\operatorname{Tr}M ,
\end{equation}
with integer $n$. Adding $nG$ relabels the same Bloch state. There is one decaying state and one growing state, and no room for a second pair.

\section{The two roots}

\textbf{Q.} Then which of my two roots is that pair, and what is the other one?

\textbf{A.} We need the Hamiltonian in full. For a Bloch state written as $e^{ikz}$ times a combination of zone-boundary states, the kinetic energy adds $2tk(-i\,d/dz)+tk^2$. The potential is even, so the edge states have definite parity, opposite for the two bands. The linear term therefore has no diagonal element, and a choice of phase makes its element $P$ between the bands real. Folding in the remote bands to second order changes the coefficients of $k^2$ from $t$ to $A$ and $B$. It adds no second-order coupling between the two bands, because a remote state would need parity opposite to both. Thus
\begin{equation}
H(k)=\begin{pmatrix}E_c+Ak^2&Pk\\Pk&E_v+Bk^2\end{pmatrix}.
\end{equation}
Let $E_g=E_c-E_v$. Near the edges the coupling pushes the bands apart by $P^2k^2/E_g$ each:
\begin{align}
E&\simeq E_c+\alpha k^2, &\alpha&=A+P^2/E_g,\\
E&\simeq E_v-\beta k^2, &\beta&=-B+P^2/E_g .
\end{align}
Both $\alpha$ and $\beta$ are positive here; the edge masses are $mt/\alpha$ and $mt/\beta$.

Now set $x=k^2$, $u=E-E_v>0$ and $v=E_c-E>0$, so that $u+v=E_g$. The determinant of $H-E$ vanishes when
\begin{align}
0&=(v+Ax)(-u+Bx)-P^2x\nonumber\\
&=ABx^2+(Bv-Au-P^2)x-uv .
\end{align}
Insert $A=\alpha-P^2/E_g$ and $B=-\beta+P^2/E_g$ in the middle coefficient:
\begin{align}
Bv-Au-P^2&=-\beta v-\alpha u+\frac{P^2}{E_g}(u+v)-P^2\nonumber\\
&=-(\alpha u+\beta v).
\end{align}
The terms in $P^2$ cancel at every energy. With $L=\alpha u+\beta v$ and $C=AB$,
\begin{equation}
Cx^2-Lx-uv=0 .
\label{quadratic}
\end{equation}
The band edges and edge masses fix $L$ and $uv$. They do not fix $C$.

Let $R=\sqrt{L^2+4Cuv}$. The roots are $(L\pm R)/2C$. For the one with the minus sign, multiply above and below by $L+R$ and use $L^2-R^2=-4Cuv$:
\begin{equation}
x_1=\frac{-2uv}{L+R},\qquad x_2=\frac{L+R}{2C}.
\label{roots}
\end{equation}
For small $|C|uv/L^2$ we have $R\simeq L+2Cuv/L$, so
\begin{equation}
x_1\simeq-\frac{uv}{L}\left(1-\frac{Cuv}{L^2}\right),\qquad x_2\simeq\frac{L}{C}.
\label{small}
\end{equation}
The first root is the crystal's evanescent state: it vanishes at both band edges and joins the two bands. The second is set by the coefficient that the edge data leave free. As $C\to0$ it goes to infinity while the first stays put. It is spurious.

\textbf{Q.} At least it should be evanescent, since $E$ is in the gap.

\textbf{A.} Not necessarily. From \eqref{quadratic}, $x_1x_2=-uv/C$, and $x_1$ is negative when $R$ is real. There are three cases.

If $C>0$, then $x_2>0$. The spurious wavevector is real: the model has a travelling wave inside the gap.

If $-\alpha\beta\le C<0$, use $L^2-4\alpha\beta uv=(\alpha u-\beta v)^2\ge0$. Then $R^2\ge4uv(\alpha\beta-|C|)\ge0$, both roots are negative, and the spurious state is evanescent.

If $C<-\alpha\beta$, choose the energy at which $\alpha u=\beta v$. There $R^2=4uv(\alpha\beta-|C|)<0$, and the roots form a complex pair. The division into a physical and a spurious root then fails.

\section{A crystal with numbers}

\textbf{Q.} Show me a case where I can see the bad root.

\textbf{A.} Take $d=0.28$ nm and $V=0.70$ eV, so $G=22.44$ nm$^{-1}$ and $t=0.0381$ eV nm$^2$. Diagonalizing the zone-boundary Hamiltonian in 16 plane waves gives $E_g=1.3995$ eV and $P=0.8555$ eV nm. Summing over its remote states gives $A=0.03807$ and $B=0.03808$ eV nm$^2$. Since $P^2/E_g=0.5230$ eV nm$^2$,
\begin{equation}
\alpha=0.5611,\qquad \beta=0.4849\quad\text{eV nm}^2 .
\end{equation}
At midgap $uv=0.4897$ eV$^2$, $L=0.7319$ eV$^2$ nm$^2$ and $C=0.00145$ eV$^2$ nm$^4$. Equation \eqref{small} gives
\begin{align}
x_1&\simeq-\frac{0.4897}{0.7319}(1-0.0013)=-0.668\ \text{nm}^{-2},\\
x_2&\simeq\frac{0.7319}{0.00145}\simeq505\ \text{nm}^{-2}.
\end{align}
So $\kappa=0.817$ nm$^{-1}$, while the other root is $k=22.5$ nm$^{-1}$ and real. Numerical integration of the Schr\"odinger equation over one period gives $-\frac12\operatorname{Tr}M=1.0263$, hence $\kappa=0.817$ nm$^{-1}$ as well. The real root has $\cos kd=0.9999$. It misses condition \eqref{bloch}, as any real $k$ must, because a real cosine cannot exceed 1.

\textbf{Q.} That root is almost equal to $G$. Perhaps it is just the physical state, shifted by a reciprocal vector?

\textbf{A.} It is a damaged copy of that state. A true copy would be $G\pm i\kappa$. To see the damage, use plane waves with $q_j=(j+\frac12)G$, $j=-M,\dots,M-1$, and first set $V=0$ and $E=tG^2/4$, close to midgap. Then $(k+q_j)^2=G^2/4$ gives
\begin{equation}
k=-jG\quad\text{or}\quad k=-(j+1)G .
\end{equation}
Each value $nG$ with $|n|\le M-1$ occurs twice, but $\pm MG$ occur once. At a double value the two waves have total wavevectors $\pm G/2$, and the potential couples them. For $k=nG+\delta$ their energies, measured from $E$, are $\pm tG\delta$ to first order, so
\begin{equation}
(tG\delta)(-tG\delta)-V^2=0,\qquad \delta=\pm\frac{iV}{tG}.
\end{equation}
This is the gap state, with $V/tG=0.82$ nm$^{-1}$. At $\pm MG$ the partner wave lies outside the basis. Nothing there opens a gap, and the root stays real.

Two plane waves are the case $M=1$, with false roots near $\pm G$. I also found the roots for 2, 4, 6 and 8 plane waves at midgap, from the eigenvalues of a companion matrix. The unpaired real roots lie at $\pm G$, $\pm2G$, $\pm3G$ and $\pm4G$, to better than $10^{-4}G$ at the midgap energy of the converged crystal. That closeness is special to this energy: at a quarter of the gap the roots fall short of these values by about $0.02G$. In this sequence, enlarging the basis moves the false pair outward but does not remove it.

\section{Telling the roots apart}

\textbf{Q.} So I can use a simple rule: discard whatever lies outside the Brillouin zone.

\textbf{A.} That works for the root above, because the zone half-width is $\pi/d=11.2$ nm$^{-1}$. It is not a safe rule. Suppose $P^2$ is chosen at some fraction of its true value, while $A$ and $B$ are readjusted to keep the same edges and edge masses. At midgap \eqref{roots} gives:
\begin{center}
\begin{tabular}{ccc}
$P^2$ fraction & $\kappa$ (nm$^{-1}$) & spurious $|k|$ (nm$^{-1}$)\\
1.0 & 0.817 & 22.5, real\\
0.9 & 0.818 & 23.9, imaginary\\
0.8 & 0.822 & 8.7, imaginary\\
0.5 & 0.846 & 3.2, imaginary
\end{tabular}
\end{center}
For the last row, $P^2/E_g=0.2615$ eV nm$^2$, so $A=0.2996$, $B=-0.2234$ eV nm$^2$ and $C=-0.0669$ eV$^2$ nm$^4$. Then $R=0.636$ eV$^2$ nm$^2$ and
\begin{equation}
x_2=-\frac{0.732+0.636}{2\times0.0669}=-10.2\ \text{nm}^{-2}.
\end{equation}
This is a smooth, decaying wave with $|k|$ well below $\pi/d$ (its real part, as for every imaginary root, is zero), and it is still false: it has $\cosh(|k|d)=1.43$, where the crystal requires 1.026.

Halving $P^2$ moves the physical $\kappa$ by 3.5\% of its original value. The false root changes from real to imaginary and its modulus falls sevenfold. Near the true $P^2$ that contrast is a useful diagnosis: vary the coefficient that the edge data do not fix, and see which root runs away. Near $P=0$ and near midgap it does not separate the roots, because both move at comparable rates; at 0.1 or 0.9 of the gap the larger root still moves, in relative terms, eight to ten times faster. The false root is real for fractions between 0.927 and 1.073, where $A$ and $B$ have the same sign. At the ends of that window $C=0$ and it is at infinity.

\textbf{Q.} Is a second root then false in every two-band model?

\textbf{A.} No. Let $P=0$, so that $A=\alpha$, $B=-\beta$ and $C=-\alpha\beta$. The determinant factorizes, and the roots are
\begin{equation}
x=-v/\alpha,\qquad x=-u/\beta .
\end{equation}
These are the separate tails of two uncoupled bands. In a three-dimensional crystal symmetry can decouple two bands along a line, and both tails can then be genuine. The count of one pair belongs to our one-dimensional crystal with a local potential. In three dimensions the roots must be compared with a complex band structure from a fuller Hamiltonian, and copies and edge roots of that basis must be sorted out too.

\section{At the contact}

\textbf{Q.} If I keep the extra root anyway, would its amplitude not come out small?

\textbf{A.} Let us compute it for the true $P$. The first row of $(H-E)F=0$ gives $F\propto(Pk,\,-(v+Ak^2))$. Normalized at midgap,
\begin{equation}
F_1=(0.720i,\,-0.694),\qquad F_2=(0.694,\,-0.720),
\end{equation}
for $k=i\kappa$ and $k=+22.5$ nm$^{-1}$. The second wave carries current into the semiconductor: $F_2^\dagger(\partial H/\partial k)F_2\simeq1.71-0.85>0$ in eV nm.

With two waves available, the model lets us prescribe both envelopes at the interface, say $(1,0)$. Write $F(0)=aF_1+bF_2$. The second component gives $b=-0.964a$. The first then gives $a(0.720i-0.669)=1$, so $|a|^2=1.035$ and
\begin{equation}
|b|^2=0.964^2\times1.035\simeq0.96 .
\end{equation}
This part does not decay. At a depth of 5 nm the envelope density is still 0.96 of its interface value, whereas the physical factor $e^{-2\kappa z}$ is $2.8\times10^{-4}$. The weight depends on the prescribed envelopes, but for this choice it is anything but small. In the crystal the choice does not exist, since the single decaying state fixes the ratio of the two envelopes.

\textbf{Q.} What should I do instead?

\textbf{A.} One remedy is to use the freedom in $C$. Keep the edges and masses, and choose $P^2=\beta E_g$. Then $B=0$, $A=\alpha-\beta$, and \eqref{quadratic} has one root:
\begin{equation}
\kappa^2=\frac{uv}{\alpha u+\beta v}.
\end{equation}
The second row of the Hamiltonian becomes $F_v=PkF_c/u$. With $k\to-i\,d/dz$ this determines $F_v$ from $F_c$, so the extra boundary condition disappears as well. Here $P=0.824$ eV nm instead of 0.856. At five energies between 0.1 and 0.9 of the gap, the resulting $\kappa$ differs from the integrated one by at most 0.07\% of the latter. Equation \eqref{small} accounts for that size: dropping $C$ changes $\kappa$ by a fraction $Cuv/2L^2\simeq0.0007$ at midgap.

\textbf{Q.} Do these numbers say anything about a real Schottky contact?

\textbf{A.} They lie roughly in the regime of GaAs along [001], as numbers only: the gap of GaAs is at the zone centre, while the model's gap is at the zone boundary. The layer period, the gap and the electron mass of $0.068m$ are close to rough values for that material; $P^2/t=19$ eV is somewhat low, against roughly 25 eV. The model gives a density decay length $1/2\kappa=0.61$ nm at midgap. Real contacts are not one-dimensional, and electrons also arrive with a wavevector along the interface. In an isotropic two-band model a transverse wavevector of 0.5 nm$^{-1}$ enters as $\kappa^2+k_\parallel^2$; it raises $\kappa$ by 17\% and shortens that length to 0.52 nm. This is only an illustration: real valence bands are anisotropic, which changes the figure, and electrons in a metal reach transverse wavevectors of order 10 nm$^{-1}$. A rough spin-orbit splitting of 0.34 eV, with one third of the coupling strength assigned to the split-off band, raises $\kappa$ by 6\% if $P$ is held fixed; the electron mass then rises too, so this is not a comparison at equal edge masses. For a doping of $10^{18}$ cm$^{-3}$, a barrier of 0.8 eV and a relative permittivity of 13, the depletion field is 0.47 MV/cm. The potential drop over 0.61 nm is 29 meV, which changes $\kappa$ by 2.4\% at a quarter of the gap; the thermal energy at 300 K, 26 meV, changes it by 2.2\% for a shift toward midgap and by 2.5\% for a shift toward the band edge. A barrier of 0.8 eV puts the Fermi level closer to midgap, where $\kappa$ is near its maximum and both changes are below 1\%. At this doping GaAs is degenerate, with the bulk Fermi level about 40 meV above the conduction edge, which leaves the field almost unchanged. The image potential is left out; its classical size at 0.61 nm is about 45 meV, larger than either shift above, though at this Fermi level a shift of that size still changes $\kappa$ by less than 1\%. The metal's own potential and the rearrangement of interface atoms are left out as well.

A heavy-hole band adds a further branch. With a rough mass of $0.35m$ its parabolic tail at midgap has $\kappa=\sqrt{0.35u/t}=2.5$ nm$^{-1}$. The parabola is extrapolated far from its band edge here, so this is only a rough size. Compare this with the false root at 3.2 nm$^{-1}$ in the table. The two are similar in size, yet one represents a band of the material and the other comes from a coefficient chosen without evidence.
